# Segregation factor from B and C runs: a two-cell boundary

A model metal line contains a grain boundary of fixed width $\delta$. Solute concentrations, in atoms per volume, are $c_b$ in the boundary and $c$ in the grain beside it. Boundary and grain have equal site densities, so $s=c_b/c$ is also the ratio $x_b/x$ of occupied site fractions. The McLean isotherm is

$$\frac{x_b}{1-x_b}=\frac{x}{1-x}\,s_0e^{-H_s/RT}.$$

As $x\to0$ (the Henry limit), $s=s_0e^{-H_s/RT}$, with $s_0$ and $H_s$ constant.

## Regime C: sealed boundary

Two boundary cells of length $b$ exchange atoms with each other, and loss to the grains is neglected. **Predict:** does $s$ or $\delta$ affect how fast they equalise?

Neither does. The concentration difference $u$ obeys $\dot u=-2D_bu/b^2$. With $f=u(t)/u(0)$,

$$D_b=\frac{b^2}{2t}\ln\frac1f .$$

## Regime B: leaking boundary

Now the cells have length $L$. Cell 0 is held at $c_b=sc_0$. Cell 1 leaks through both faces to planes at distance $\ell$ in the grains, where $c=0$. **Predict:** which combination of $s$, $\delta$ and $D_b$ sets $r=c_1/c_0$?

In the steady state, inflow equals leakage:

$$\delta D_b\frac{s(c_0-c_1)}{L}=2L\,D\,\frac{c_1}{\ell}
\quad\Rightarrow\quad
P\equiv s\delta D_b=\frac{2L^2D}{\ell}\,\frac{r}{1-r}.$$

The product alone is measured. Dividing by the regime C result gives $s=P/(\delta D_b)$.

## Numbers

Assumed lengths are $b=$ 10 nm, $L=$ 1 µm and $\ell=$ 10 nm. The grain diffusivities $D$ are assumed too; $r$, $f$ and $t$ are made-up readings.

| Run | $T$ (K) | $D$ (m²/s) | $r$ | $f$ | $t$ (s) |
|---|---|---|---|---|---|
| self | 700 | 10⁻²² | 0.5 | 0.45 | 1 |
| solute | 700 | 10⁻²² | 0.9 | 0.5 | 1 |
| solute | 800 | 7 × 10⁻²¹ | 0.45 | 0.55 | 0.1 |

**Predict:** how can the self-diffusion run supply $\delta$?

A chemically identical tracer has $s=1$, so $\delta=P/D_b=$ 0.501 nm. Using this width for the solute:

| Run | $P$ (m³/s) | $D_b$ (m²/s) | $s$ |
|---|---|---|---|
| self | 2.00 × 10⁻²⁶ | 3.99 × 10⁻¹⁷ | 1 |
| solute, 700 K | 1.80 × 10⁻²⁵ | 3.47 × 10⁻¹⁷ | 10.4 |
| solute, 800 K | 1.15 × 10⁻²⁴ | 2.99 × 10⁻¹⁶ | 7.65 |

Check the sealed-boundary premise: initially empty, semi-infinite grains with faces held at the initial $c_b/s$ would absorb a fraction $4\sqrt{Dt/\pi}/(s\delta)$ of the boundary's atoms. The largest value in these regime C runs is 0.045.

## Compare with the general statement

Let $D_b=D_{b0}e^{-Q_b/RT}$. **Predict:** is the apparent enthalpy of $P$ above or below $Q_b$ when $H_s<0$?

$$Q_P=-R\frac{d\ln P}{d(1/T)}=Q_b+H_s,$$

so it is below. Slopes between the two solute temperatures give:

- from $D_b$: $Q_b=$ 100 kJ/mol
- from $s$: $H_s=$ −14.2 kJ/mol
- from $P$: $Q_P=$ 86.2 kJ/mol, equal to $Q_b+H_s$

For a continuous boundary along $y$, with $x$ now the distance into a grain and boundary storage neglected, the balance is

$$\delta D_b\frac{\partial^2c_b}{\partial y^2}=-2D\left.\frac{\partial c}{\partial x}\right|_{x=0}.$$

Inserting $c_b=sc$ turns the left side into $P\,\partial^2c/\partial y^2$. The continuous boundary therefore contains the same product as the two cells, and $s=P/(\delta D_b)$ again follows.